# Vacancy hopping in a resistor network and the cost of stale fields: a numerical check

```python
"""
Result under test: for vacancy hopping whose rates follow from a resistor and
heat network, the bias of the mean switching time caused by stale fields is
  E integral sum_h [k_h(stale) - k_h(fresh)] [T(after h) - T(before h)] dt,
with T the mean remaining time for fresh fields. For short random refresh
spacing tau the bias is S*tau; for fixed spacing it is S*spacing/2.

Symbols: occ = occupation of the gap sites (1 = vacancy), K[b,h] = rate of hop h
using the fields of configuration b, k[h] = rate with fresh fields,
w[b,s] = mean time in s during one refresh block begun in b,
P[b,s] = probability of being in s, not switched, at the next refresh.
Energies are in eV, voltages in V, times in s, temperatures in K.
"""
import itertools
import math
import random
from collections import namedtuple
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.sparse import csr_matrix

KB = const.k / const.e
ROWS, COLS = 3, 3
SITES = ROWS * COLS
TOP, BOTTOM = SITES, SITES + 1
SPACING = 0.5e-9
VOLTAGE = 0.9
BARRIER = 0.8
ATTEMPT = 1e13
CHARGE = 2
KAPPA = 1.0
HEAT_CAPACITY = 2.5e6
EPS_STATIC, EPS_OPTICAL = 22.0, 4.0
G_THERMAL = KAPPA * SPACING

Case = namedtuple("Case", "ambient conductances repulsion forced_current")
BASE = Case(300.0, (0.1e-6, 0.3e-6, 20e-6), 0.0, False)

# Network geometry: the reservoir is above row 0, the cathode below the last row.
links = [(TOP, c) for c in range(COLS)]
links += [(r * COLS + c, (r + 1) * COLS + c)
          for r in range(ROWS - 1) for c in range(COLS)]
links += [(r * COLS + c, r * COLS + c + 1)
          for r in range(ROWS) for c in range(COLS - 1)]
links += [((ROWS - 1) * COLS + c, BOTTOM) for c in range(COLS)]
incidence = np.zeros((len(links), SITES + 2))
for number, (i, j) in enumerate(links):
    incidence[number, i], incidence[number, j] = 1, -1
half_ends = 0.5 * np.abs(incidence)
thermal_matrix = G_THERMAL * (incidence.T @ incidence)[:SITES, :SITES]


@lru_cache(maxsize=None)
def fields(occ, case):
    """Link voltage drops, link temperatures, current, cell voltage, heat out."""
    full = occ + (1, 1)
    g = np.array([case.conductances[full[i] + full[j]] for i, j in links])
    lap = incidence.T @ (g[:, None] * incidence)
    potential = np.zeros(SITES + 2)
    potential[TOP] = 1.0
    potential[:SITES] = np.linalg.solve(lap[:SITES, :SITES], -lap[:SITES, TOP])
    drop = incidence @ potential
    conductance = (g * drop)[:COLS].sum()
    cell_voltage = VOLTAGE
    if case.forced_current:
        g0, g1, _ = case.conductances
        cell_voltage *= COLS / (2 / g0 + 2 / g1) / conductance
    drop = drop * cell_voltage
    heat = half_ends.T @ (g * drop**2)
    rise = np.zeros(SITES + 2)
    rise[:SITES] = np.linalg.solve(thermal_matrix, heat[:SITES])
    heat_out = heat[SITES:].sum() + G_THERMAL * (
        rise[:COLS].sum() + rise[SITES - COLS:SITES].sum())
    temperature = case.ambient + half_ends @ rise
    return (drop.tolist(), temperature.tolist(), conductance * cell_voltage,
            cell_voltage, heat_out, case.ambient + rise.max())


@lru_cache(maxsize=None)
def switched(occ):
    """True when nearest-neighbour vacancies join the reservoir to the cathode."""
    reached = {c for c in range(COLS) if occ[c]}
    frontier = list(reached)
    while frontier:
        site = frontier.pop()
        for i, j in links:
            if site in (i, j):
                other = j if site == i else i
                if other == BOTTOM:
                    return True
                if other != TOP and occ[other] and other not in reached:
                    reached.add(other)
                    frontier.append(other)
    return False


def neighbour_pairs(occ):
    return sum(occ[i] * occ[j] for i, j in links if i < SITES and j < SITES)


@lru_cache(maxsize=None)
def hops(occ):
    """Allowed hops: link, direction, new occupation, pair change, entry flag."""
    result = []
    for number, (i, j) in enumerate(links):
        if j == BOTTOM:
            continue
        for sign, a, b in ((1, i, j), (-1, j, i)):
            if (a == TOP or occ[a]) and (b == TOP or not occ[b]):
                new = list(occ)
                if a != TOP:
                    new[a] = 0
                if b != TOP:
                    new[b] = 1
                new = tuple(new)
                change = neighbour_pairs(new) - neighbour_pairs(occ)
                result.append((number, sign, new, change, a == TOP))
    return result


# Enumerate every configuration that has not switched and every hop from it.
states = [s for s in itertools.product((0, 1), repeat=SITES) if not switched(s)]
index = {s: number for number, s in enumerate(states)}
n = len(states)
table = [(index[s], index.get(h[2], n), h[0], h[1], h[3], h[4])
         for s in states for h in hops(s)]
src, dst, hop_link, hop_sign, pair_change, entry = np.array(table, dtype=int).T
hop_count = len(src)
identity = np.eye(n)
alive = np.flatnonzero(dst < n)
to_src = csr_matrix((np.ones(hop_count), (src, np.arange(hop_count))),
                    shape=(n, hop_count))
to_dst = csr_matrix((np.ones(len(alive)), (dst[alive], alive)),
                    shape=(n, hop_count))


def generator(k):
    """Matrix A, minus the hopping generator; A T = 1 gives the mean switching times T."""
    flow = np.bincount(src * (n + 1) + dst, weights=k, minlength=n * (n + 1))
    flow = flow.reshape(n, n + 1)
    return np.diag(flow.sum(axis=1)) - flow[:, :n]


def build(case):
    solved = [fields(s, case) for s in states]
    drop = np.array([f[0] for f in solved])
    temp = np.array([f[1] for f in solved])
    stale_drop = drop[:, hop_link] * hop_sign
    stale_temp = temp[:, hop_link]
    new_drop = drop[src, hop_link] * hop_sign
    new_temp = temp[src, hop_link]

    def rate(voltage, temperature):
        energy = BARRIER + 0.5 * case.repulsion * pair_change
        return ATTEMPT * np.exp(-(energy - 0.5 * CHARGE * voltage)
                                / (KB * temperature))

    K = rate(stale_drop, stale_temp)
    k = rate(new_drop, new_temp)
    A = generator(k)
    T = np.linalg.solve(A, np.ones(n))
    u = np.linalg.solve(A.T, identity[0])
    return SimpleNamespace(K=K, k=k, T=T, u=u, drop=drop,
                           K_voltage=rate(stale_drop, new_temp[None, :]),
                           K_heat=rate(new_drop[None, :], stale_temp),
                           hottest=max(f[5] for f in solved))


def escape(K):
    return (to_src @ K.T).T


def event_block(K, m):
    """Fields are refreshed after every m hops."""
    total = escape(K)
    p, w = identity.copy(), np.zeros((n, n))
    for _ in range(m):
        stay = p / total
        w += stay
        p = (to_dst @ (stay[:, src] * K).T).T
    return w, p


def random_block(K, tau):
    """Fields are refreshed at random times with mean spacing tau."""
    w = np.array([np.linalg.solve(generator(K[b]).T + identity / tau, identity[b])
                  for b in range(n)])
    return w, w / tau


def fixed_block(K, spacing):
    """Fields are refreshed at a fixed short spacing, by a power series."""
    total = escape(K)
    term = identity.copy()
    w, p = np.zeros((n, n)), np.zeros((n, n))
    for order in range(14):
        p += term
        w += term * spacing / (order + 1)
        inflow = (to_dst @ (term[:, src] * K).T).T
        term = (inflow - term * total) * spacing / (order + 1)
    return w, p


def direct_mean(block):
    w, P = block
    return np.linalg.solve(identity - P, w.sum(axis=1))[0]


def occupation(block):
    w, P = block
    visits = np.linalg.solve((identity - P).T, identity[0])
    return visits[:, None] * w


def bias_density(model, K, mask=1.0):
    remaining = np.append(model.T, 0.0)
    gain = (remaining[dst] - remaining[src]) * mask
    return (to_src @ ((K - model.k) * gain).T).T


def short_lag_slope(model, K):
    D = bias_density(model, K)
    terms = model.u[src[alive]] * model.k[alive] * D[src[alive], dst[alive]]
    return terms.sum(), np.abs(terms).sum()


def simulate(interval, runs, seed):
    """The event algorithm itself; fields are solved at each refresh."""
    rng = random.Random(seed)
    times = []
    for _ in range(runs):
        occ, clock, events = states[0], 0.0, 0
        while not switched(occ):
            if events % interval == 0:
                drop, temp = fields(occ, BASE)[:2]
            moves = hops(occ)
            rates = [ATTEMPT * math.exp(-(BARRIER - 0.5 * CHARGE * h[1] * drop[h[0]])
                                        / (KB * temp[h[0]])) for h in moves]
            clock += rng.expovariate(sum(rates))
            occ = rng.choices(moves, weights=rates)[0][2]
            events += 1
        times.append(clock)
    times = np.array(times)
    return times.mean(), times.std(ddof=1) / math.sqrt(runs)


# Network checks: a hand-solvable series circuit and energy conservation.
g0, g1, g2 = BASE.conductances
series_current = COLS * VOLTAGE / (2 / g0 + 2 / g1)
assert abs(fields(states[0], BASE)[2] / series_current - 1) < 1e-10
for s in states:
    _, _, current, cell_voltage, heat_out, _ = fields(s, BASE)
    assert abs(heat_out / (current * cell_voltage) - 1) < 1e-9

base = build(BASE)
T0 = base.T[0]
smallest_barrier = BARRIER - 0.5 * CHARGE * np.abs(base.drop).max()
assert smallest_barrier > 0

print(f"gap length {(ROWS + 1) * SPACING * 1e9:.2f} nm, link {SPACING * 1e9:.2f} nm")
print(f"voltage {VOLTAGE:.2f} V, mean field "
      f"{VOLTAGE / ((ROWS + 1) * SPACING) / 1e8:.2f} MV/cm")
print(f"barrier {BARRIER:.2f} eV, attempt rate {ATTEMPT:.1e} 1/s, charge +{CHARGE} e")
print(f"link conductance, 0/1/2 occupied ends: {g0*1e6:.2f} {g1*1e6:.2f} {g2*1e6:.2f} uS")
print(f"ambient {BASE.ambient:.1f} K, thermal conductivity {KAPPA:.2f} W/(m K)")
print(f"unswitched configurations {n}, allowed hops {hop_count}")
for filled in range(ROWS):
    occ = [0] * SITES
    for r in range(ROWS - filled, ROWS):
        occ[r * COLS + COLS // 2] = 1
    drop, temp, current, _, _, hot = fields(tuple(occ), BASE)
    mid = COLS // 2
    entry_rate = ATTEMPT * math.exp(-(BARRIER - 0.5 * CHARGE * drop[mid])
                                    / (KB * temp[mid]))
    print(f"central column, {filled} filled: I {current*1e6:.4f} uA, entry drop "
          f"{drop[mid]:.4f} V,")
    print(f"  entry link {temp[mid]:.1f} K, hottest site {hot:.1f} K, "
          f"entry rate {entry_rate:.3e} 1/s")

# Hop-counted delay: direct mean times against the bias identity.
D = bias_density(base, base.K)
D_entry = bias_density(base, base.K, entry)
print(f"fresh mean switching time {T0:.5e} s = {T0*1e3:.4f} ms")
print(f"fresh mean number of hops {base.u @ (to_src @ base.k):.2f}")
for m in (1, 2, 4, 8, 16):
    block = event_block(base.K, m)
    mean, X = direct_mean(block), occupation(block)
    predicted = (X * D).sum()
    assert abs(mean - T0 - predicted) < 1e-5 * max(T0, mean)
    if m in (1, 8):
        events = (X * escape(base.K)).sum()
        runs = int(max(200, min(4000, 2e5 / events)))
        sampled, error = simulate(m, runs, 71 + m)
        assert abs(sampled - mean) < 4 * error
        print(f"trajectories, m={m}: {sampled*1e3:.4f} +/- {error*1e3:.4f} ms, {runs} runs")
    if m > 1:
        print(f"refresh every {m} hops: mean {mean*1e3:.4f} ms, bias "
              f"{100*(mean/T0-1):.3f} %, entry part {100*(X*D_entry).sum()/T0:.3f} %")

for label, K in (("voltage", base.K_voltage), ("temperature", base.K_heat)):
    block = event_block(K, 8)
    mean = direct_mean(block)
    predicted = (occupation(block) * bias_density(base, K)).sum()
    assert abs(mean - T0 - predicted) < 1e-5 * max(T0, mean)
    print(f"m=8, only {label} stale: bias {100*(mean/T0-1):.3f} %")
never = np.linalg.solve(generator(base.K[0]), np.ones(n))[0]
print(f"fields never refreshed: mean {never*1e3:.4f} ms, bias {100*(never/T0-1):.3f} %")

# Clock delay in the worked case.
S, _ = short_lag_slope(base, base.K)
print(f"short-lag slope S {S:.4e} (dimensionless)")
for tau in (1e-9, 1e-7, 1e-5, 1e-3, 1e-1):
    block = random_block(base.K, tau)
    bias = (occupation(block) * D).sum()
    if tau >= 1e-5:
        assert abs(direct_mean(block) - T0 - bias) < 1e-5 * max(T0, T0 + bias)
    print(f"random refresh, mean spacing {tau:.0e} s: bias {100*bias/T0:.4e} %, "
          f"S*tau {100*S*tau/T0:.4e} %")

# Short-lag law on a hot network, where the rates span fewer decades.
# Two spacings are combined to remove the next order in the lag.
hot_case = BASE._replace(ambient=800.0)
hot_model = build(hot_case)
hot_S, hot_scale = short_lag_slope(hot_model, hot_model.K)
lag = 0.02 / escape(hot_model.K).max()
print(f"short-lag test at {hot_case.ambient:.0f} K: S {hot_S:.5f}, lag {lag:.3e} s")
for label, maker, factor in (("random", random_block, 1.0),
                             ("fixed", fixed_block, 0.5)):
    slopes = [(direct_mean(maker(hot_model.K, t)) - hot_model.T[0]) / t
              for t in (lag, 2 * lag)]
    measured = 2 * slopes[0] - slopes[1]
    assert abs(measured - factor * hot_S) < 5e-3 * hot_scale
    print(f"  {label} refresh: measured slope {measured:.5f}, law {factor*hot_S:.5f}")

# Sizes of neglected effects and changes of operating conditions.
variants = (("repulsion 0.1 eV per pair", BASE._replace(repulsion=0.1)),
            ("empty link at 0.3 uS", BASE._replace(conductances=(g1, g1, g2))),
            ("forced initial current", BASE._replace(forced_current=True)),
            ("ambient 358 K", BASE._replace(ambient=358.0)))
for label, case in variants:
    model = build(case)
    delayed = direct_mean(event_block(model.K, 8))
    print(f"{label}: fresh mean {model.T[0]*1e3:.4e} ms, "
          f"m=8 bias {100*(delayed/model.T[0]-1):.3f} %")
coulomb = const.e / (4 * math.pi * const.epsilon_0 * SPACING)
mean_field = VOLTAGE / ((ROWS + 1) * SPACING)
poole_frenkel = math.sqrt(const.e * mean_field
                          / (math.pi * const.epsilon_0 * EPS_OPTICAL))
thermal_time = (HEAT_CAPACITY * SPACING**3
                / np.linalg.eigvalsh(thermal_matrix)[0])
heat_slope, _ = short_lag_slope(base, base.K_heat)
print(f"bare vacancy repulsion at one link {CHARGE**2*coulomb/EPS_STATIC:.3f} eV "
      f"(static permittivity {EPS_STATIC:.0f})")
print(f"Poole-Frenkel lowering at mean field {poole_frenkel:.3f} eV "
      f"(optical permittivity {EPS_OPTICAL:.0f})")
print(f"base case: largest link field {np.abs(base.drop).max()/SPACING/1e8:.2f} MV/cm, "
      f"smallest possible barrier {smallest_barrier:.3f} eV")
print(f"base case: hottest site in any unswitched configuration {base.hottest:.1f} K")
print(f"volumetric heat capacity {HEAT_CAPACITY:.2e} J/(m3 K)")
print(f"thermal response time {thermal_time*1e12:.3f} ps, estimated bias "
      f"{100*heat_slope*thermal_time/T0:.3e} %")
print("PASS")
```

Output:

```
gap length 2.00 nm, link 0.50 nm
voltage 0.90 V, mean field 4.50 MV/cm
barrier 0.80 eV, attempt rate 1.0e+13 1/s, charge +2 e
link conductance, 0/1/2 occupied ends: 0.10 0.30 20.00 uS
ambient 300.0 K, thermal conductivity 1.00 W/(m K)
unswitched configurations 315, allowed hops 2943
central column, 0 filled: I 0.1012 uA, entry drop 0.1125 V,
  entry link 313.3 K, hottest site 338.0 K, entry rate 8.718e+01 1/s
central column, 1 filled: I 0.1315 uA, entry drop 0.1564 V,
  entry link 320.5 K, hottest site 355.3 K, entry rate 7.552e+02 1/s
central column, 2 filled: I 0.2514 uA, entry drop 0.3854 V,
  entry link 345.7 K, hottest site 397.6 K, entry rate 9.054e+06 1/s
fresh mean switching time 4.54394e-03 s = 4.5439 ms
fresh mean number of hops 7.23
trajectories, m=1: 4.5279 +/- 0.0606 ms, 4000 runs
refresh every 2 hops: mean 4.9006 ms, bias 7.850 %, entry part 5.242 %
refresh every 4 hops: mean 11.9984 ms, bias 164.053 %, entry part 160.962 %
trajectories, m=8: 11.5830 +/- 0.1059 ms, 4000 runs
refresh every 8 hops: mean 11.6066 ms, bias 155.430 %, entry part 154.136 %
refresh every 16 hops: mean 19.3813 ms, bias 326.530 %, entry part 324.898 %
m=8, only voltage stale: bias 72.264 %
m=8, only temperature stale: bias 10.393 %
fields never refreshed: mean 19.5057 ms, bias 329.269 %
short-lag slope S 7.0483e+04 (dimensionless)
random refresh, mean spacing 1e-09 s: bias 7.3116e-01 %, S*tau 1.5512e+00 %
random refresh, mean spacing 1e-07 s: bias 9.6107e-01 %, S*tau 1.5512e+02 %
random refresh, mean spacing 1e-05 s: bias 1.1880e+00 %, S*tau 1.5512e+04 %
random refresh, mean spacing 1e-03 s: bias 3.1236e+01 %, S*tau 1.5512e+06 %
random refresh, mean spacing 1e-01 s: bias 2.9819e+02 %, S*tau 1.5512e+08 %
short-lag test at 800 K: S 15.82314, lag 5.987e-15 s
  random refresh: measured slope 15.82309, law 15.82314
  fixed refresh: measured slope 7.91157, law 7.91157
repulsion 0.1 eV per pair: fresh mean 4.5937e+00 ms, m=8 bias 182.071 %
empty link at 0.3 uS: fresh mean 4.8980e-02 ms, m=8 bias 292.183 %
forced initial current: fresh mean 1.3900e+01 ms, m=8 bias 90.355 %
ambient 358 K: fresh mean 9.1816e-02 ms, m=8 bias 139.484 %
bare vacancy repulsion at one link 0.524 eV (static permittivity 22)
Poole-Frenkel lowering at mean field 0.805 eV (optical permittivity 4)
base case: largest link field 12.97 MV/cm, smallest possible barrier 0.151 eV
base case: hottest site in any unswitched configuration 569.3 K
volumetric heat capacity 2.50e+06 J/(m3 K)
thermal response time 1.067 ps, estimated bias 1.129e-07 %
PASS
```
